**Permittivity scatter among annealed two-phase reconstructions**

The program rebuilds a periodic porous cell by voxel exchanges until its shell-averaged pore correlation function S(r) matches that of a reference cell, then solves for the permittivity of each result. Here φ is the porosity, k the effective permittivity tensor, and ζ, between 0 and 1, a three-point number that measures how the energy of the projected indicator fields is shared between the phases. The program asserts that constant-temperature sampling agrees with full enumeration of a small cell, and that the updated correlations agree with a Fourier autocorrelation. It also asserts that the field solver agrees with a real-space matrix and a laminate, that the weak-contrast coefficients agree with solved cells, and that every cell obeys its bounds. For φ = 0.26, skeleton permittivity 2.9 and a 7.5 nm cube, eight reconstructions have an axis-mean permittivity of 2.286 with standard deviation 0.0013. The single-axis deviation is 0.009. The reference cell lies 0.0056 above the reconstructed mean, outside the scatter, and has a lower ζ. Turning a further 1 % of the cell volume into pores shifts the permittivity by −0.022, far more than the axis-mean scatter.

## Numerical check

```python
"""Result under test: annealed voxel exchanges give many periodic two-phase cells
with one porosity phi and one shell-averaged two-point function S(r). Their
axis-mean permittivity can differ only from third order in the contrast, and it
obeys bounds set by phi and a three-point number zeta in [0, 1].
Symbols: pore = indicator of the pores, k_pore and k_skel = permittivities,
P = pore share of the energy of the projected indicator fields,
P = (1 - phi)/3 + 2 zeta/3. Lengths are in voxels unless nm is stated."""
import itertools
import math
import numpy as np
from scipy.fft import rfftn, irfftn
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components

rng = np.random.default_rng(7)
AXES = (1, 2, 3)


# ---------- correlation function and annealing ----------
def squared_distance(n):
    d = np.minimum(np.arange(n), n - np.arange(n))**2
    return d[:, None, None] + d[None, :, None] + d[None, None, :]


def shell_correlation(pore, shells):
    """Shell averages of the autocorrelation, by Fourier transform."""
    f = rfftn(pore.astype(float))
    corr = irfftn(np.abs(f)**2, s=pore.shape) / pore.size
    d2 = squared_distance(pore.shape[0])
    return np.array([corr[d2 == s].mean() for s in shells])


class Geometry:
    """Neighbour tables; column 0 is a dummy for pairs beyond the reach."""
    def __init__(self, n, reach):
        steps = range(-reach, reach + 1)
        off = np.array(list(itertools.product(steps, repeat=3)))
        r2 = (off**2).sum(1)
        keep = (r2 > 0) & (r2 <= reach**2)
        off, r2 = off[keep], r2[keep]
        self.shells = np.unique(r2)
        shell = np.searchsorted(self.shells, r2) + 1
        self.n, self.volume = n, n**3
        self.columns = len(self.shells) + 1
        site = np.array(list(itertools.product(range(n), repeat=3)))
        near = np.zeros((self.volume, len(off)), dtype=np.int64)
        for axis in range(3):
            near = near * n + (site[:, axis, None] + off[None, :, axis]) % n
        self.flat = near * self.columns + shell
        self.pair = np.zeros((self.volume, self.volume), dtype=np.int8)
        self.pair[np.arange(self.volume)[:, None], near] = shell
        self.members = np.bincount(shell, minlength=self.columns)
        self.norm = np.zeros(self.columns)
        self.norm[1:] = 1.0 / (self.volume * self.members[1:])


class Reconstruction:
    def __init__(self, geo, pore_count, target):
        order = rng.permutation(geo.volume)
        self.geo = geo
        self.pores = order[:pore_count].copy()
        self.solid = order[pore_count:].copy()
        self.near = np.zeros((geo.volume, geo.columns))
        self.near_flat = self.near.reshape(-1)
        for p in self.pores:
            self.near_flat[geo.flat[p]] += 1
        self.target = np.concatenate([[0.0], target])
        self.misfit = self.near[self.pores].sum(0) * geo.norm - self.target
        self.rows = np.arange(256)
        self.trials = 0

    def advance(self, temperature, batch):
        """Metropolis trials up to the first acceptance or the batch end."""
        g = self.geo
        i = rng.integers(len(self.pores), size=batch)
        j = rng.integers(len(self.solid), size=batch)
        a, b = self.pores[i], self.solid[j]
        change = self.near[b] - self.near[a]
        change[self.rows[:batch], g.pair[a, b]] -= 1
        change *= 2 * g.norm
        cost = (change * (change + 2 * self.misfit)).sum(1)
        limit = temperature * rng.standard_exponential(batch)
        hits = np.flatnonzero(cost <= limit)
        if len(hits) == 0:
            self.trials += batch
            return batch, 0
        h = hits[0]
        self.misfit += change[h]
        self.pores[i[h]], self.solid[j[h]] = b[h], a[h]
        self.near_flat[g.flat[a[h]]] -= 1
        self.near_flat[g.flat[b[h]]] += 1
        self.trials += int(h) + 1
        return int(h) + 1, 1

    def anneal(self, rms_goal, temperature):
        goal = rms_goal**2 * (self.geo.columns - 1)
        batch = 8
        for level in range(400):
            moved = tried = 0
            while moved < 200 and tried < 20000:
                if self.misfit @ self.misfit <= goal:
                    return temperature
                used, accepted = self.advance(temperature, batch)
                moved += accepted
                tried += used
                batch = min(256, max(8, 2 * used))
            temperature = max(0.8 * temperature, 1e-9)
        raise AssertionError("annealing did not reach the tolerance")

    def cell(self):
        pore = np.zeros(self.geo.volume, dtype=bool)
        pore[self.pores] = True
        return pore.reshape((self.geo.n,) * 3)


def largest_cluster(pore):
    """Share of the pore volume in the largest face-connected cluster."""
    index = np.arange(pore.size).reshape(pore.shape)
    start, end = [], []
    for axis in range(3):
        both = pore & np.roll(pore, -1, axis)
        start.append(index[both])
        end.append(np.roll(index, -1, axis)[both])
    start, end = np.concatenate(start), np.concatenate(end)
    graph = coo_matrix((np.ones(len(start)), (start, end)),
                       shape=(pore.size, pore.size))
    label = connected_components(graph, directed=False)[1]
    return np.bincount(label[pore.ravel()]).max() / pore.sum()


# ---------- permittivity of a periodic cell ----------
def directions(n):
    """Unit vectors of the discrete gradient in Fourier space, n odd."""
    full = np.tan(np.pi * np.fft.fftfreq(n))
    half = np.tan(np.pi * np.fft.rfftfreq(n))
    t = np.array(np.meshgrid(full, full, half, indexing="ij"))
    length = np.sqrt((t**2).sum(0))
    length[0, 0, 0] = 1.0
    return t / length


def project(field, unit):
    f = rfftn(field, axes=AXES)
    return irfftn(unit * (unit * f).sum(0), s=field.shape[1:], axes=AXES)


def dot(x, y):
    return np.dot(x.ravel(), y.ravel())


def permittivity(eps, unit, rtol=1e-5):
    """Effective tensor by conjugate gradients on gradient fields."""
    tensor = np.zeros((3, 3))
    for axis in range(3):
        load = np.zeros((3,) + eps.shape)
        load[axis] = eps
        res = -project(load, unit)
        x = np.zeros_like(res)
        p = res.copy()
        rr = dot(res, res)
        stop = max(rtol**2 * rr, 1e-28 * eps.size)
        for iteration in range(1000):
            if rr <= stop:
                break
            ap = project(eps * p, unit)
            step = rr / dot(p, ap)
            x += step * p
            res -= step * ap
            new = dot(res, res)
            p = res + (new / rr) * p
            rr = new
        else:
            raise AssertionError("field solver did not converge")
        tensor[:, axis] = (eps * x).mean(axis=AXES)
        tensor[axis, axis] += eps.mean()
    return tensor


def projected_fields(pore, unit):
    """Diagonal of the second-order tensor M, and the energy share P."""
    phi = pore.mean()
    diagonal, energy = np.zeros(3), 0.0
    for axis in range(3):
        source = np.zeros((3,) + pore.shape)
        source[axis] = pore - phi
        w = project(source, unit)
        diagonal[axis] = (source[axis] * w[axis]).mean()
        energy += (pore * (w**2).sum(0)).mean()
    return diagonal, energy / (phi * (1 - phi))


def upper_bound(phi, kp, km, share):
    d = kp - km
    return km + phi * d - phi * (1 - phi) * d**2 / (3 * (km + d * share))


def lower_bound(phi, kp, km, share):
    h = 1 / kp - 1 / km
    drop = 4 * phi * (1 - phi) * h**2 / (3 * (2 / km + h * (1 - phi + share)))
    return 1 / (1 / km + phi * h - drop)


# ---------- test: sampling against full enumeration of a small cell ----------
small = Geometry(3, 1)
temp_small, target_small = 3e-4, 6 / 162
sites = list(itertools.product(range(3), repeat=3))
exact = {}
for trio in itertools.combinations(sites, 3):
    touching = 0
    for u, v in itertools.combinations(trio, 2):
        gap = [min((s - t) % 3, (t - s) % 3) for s, t in zip(u, v)]
        touching += sum(gap) == 1
    count = 2 * touching
    weight = math.exp(-(count / 162 - target_small)**2 / temp_small)
    exact[count] = exact.get(count, 0.0) + weight
total = sum(exact.values())
chain = Reconstruction(small, 3, np.array([target_small]))
seen = dict.fromkeys(exact, 0)


def chain_count():
    return int(round((chain.misfit[1] + target_small) * 162))


for call in range(15000):
    before = chain_count()
    used, accepted = chain.advance(temp_small, 8)
    seen[before] += used - accepted
    if accepted:
        seen[chain_count()] += 1
# tolerance: statistical error of a correlated chain of this length
sampling_error = max(abs(seen[c] / chain.trials - exact[c] / total)
                     for c in exact)
assert sampling_error < 0.025

# ---------- test: field solver against real-space matrix and laminate ----------
m = 5
unit5 = directions(m)
eps5 = rng.uniform(1, 3, (m, m, m))
gradient = np.zeros((3, m**3, m**3))
for s in itertools.product(range(m), repeat=3):
    row = (s[0] * m + s[1]) * m + s[2]
    for c in itertools.product((0, 1), repeat=3):
        q = [(s[i] + c[i]) % m for i in range(3)]
        col = (q[0] * m + q[1]) * m + q[2]
        for axis in range(3):
            gradient[axis, row, col] += (2 * c[axis] - 1) / 4
e = eps5.ravel()
stiff = sum(g.T @ (e[:, None] * g) for g in gradient)
potential = np.linalg.lstsq(stiff, -gradient[2].T @ e, rcond=1e-11)[0]
direct = np.mean(e * (1 + gradient[2] @ potential))
solver_error = abs(permittivity(eps5, unit5, 1e-10)[2, 2] - direct)
assert solver_error < 1e-8
layers = np.array([1, 1, 3, 3, 3.0])
laminate = permittivity(np.ones((m, m, 1)) * layers, unit5, 1e-10)
assert abs(laminate[2, 2] - 1 / np.mean(1 / layers)) < 1e-8
assert abs(laminate[0, 0] - layers.mean()) < 1e-8

# ---------- reference cell: overlapping spherical pores ----------
n, reach, voxel_nm = 15, 5, 0.5
radius, k_skel, k_pore = 2.3, 2.9, 1.0
tight, loose, start_temp, runs = 3e-4, 3e-3, 3e-6, 8
reference = np.zeros((n, n, n), dtype=bool)
grid = np.array(np.meshgrid(*[np.arange(n)] * 3, indexing="ij"))
while reference.mean() < 0.25:
    d = np.abs(grid - rng.uniform(0, n, 3)[:, None, None, None])
    d = np.minimum(d, n - d)
    reference |= (d**2).sum(0) <= radius**2
phi = reference.mean()
pore_count = int(reference.sum())
geo = Geometry(n, reach)
target = shell_correlation(reference, geo.shells)
config_bits = (math.lgamma(n**3 + 1) - math.lgamma(pore_count + 1)
               - math.lgamma(n**3 - pore_count + 1)) / math.log(2)
shell_bits = sum(math.log2(pore_count * int(c) // 2 + 1)
                 for c in geo.members[1:])

# ---------- reconstructions ----------
loose_cells, cells, trials, rms = [], [], [], []
for run in range(runs):
    rec = Reconstruction(geo, pore_count, target)
    temp = rec.anneal(loose, start_temp)
    loose_cells.append(rec.cell())
    rec.anneal(tight, temp)
    pore = rec.cell()
    assert pore.sum() == pore_count
    measured = shell_correlation(pore, geo.shells)
    assert np.allclose(measured - target, rec.misfit[1:], atol=1e-11)
    rms.append(np.sqrt(np.mean((measured - target)**2)))
    assert rms[-1] <= tight * (1 + 1e-6)
    faces = sum(int((pore ^ np.roll(pore, 1, ax)).sum()) for ax in range(3))
    pairs = measured[0] * 6 * n**3
    assert abs(faces - (6 * pore_count - pairs)) < 1e-6
    cells.append(pore)
    trials.append(rec.trials)
ref_faces = 6 * pore_count - target[0] * 6 * n**3

# ---------- test: weak-contrast expansion against solved cells ----------
unit = directions(n)
s = 0.05
for pore in (reference, cells[0]):
    diag, share = projected_fields(pore, unit)
    assert abs(diag.sum() - phi * (1 - phi)) < 1e-12
    plus = np.diag(permittivity(1 + s * (pore - phi), unit, 1e-10))
    minus = np.diag(permittivity(1 - s * (pore - phi), unit, 1e-10))
    second = (1 - (plus + minus) / 2) / s**2
    third = (plus - minus).sum() / (2 * s**3)
    # tolerances: the next terms are smaller by a factor of order s**2
    assert np.allclose(second, diag, rtol=0.005)
    third_formula = phi * (1 - phi) * (share - phi)
    assert abs(third - third_formula) < 0.03 * abs(third_formula)

# ---------- test: extremes of zeta give the Hashin-Shtrikman bounds ----------
share_min, share_max = (1 - phi) / 3, 1 - phi / 3
hs_up = k_skel + phi / (1 / (k_pore - k_skel) + (1 - phi) / (3 * k_skel))
hs_low = k_pore + (1 - phi) / (1 / (k_skel - k_pore) + phi / (3 * k_pore))
assert abs(upper_bound(phi, k_pore, k_skel, share_min) - hs_up) < 1e-12
assert abs(lower_bound(phi, k_pore, k_skel, share_max) - hs_low) < 1e-12


# ---------- permittivities of all cells ----------
def filled(pore, skeleton=k_skel):
    return np.where(pore, k_pore, skeleton)


def coarse_mean(eps):
    return np.trace(permittivity(eps, unit)) / 3


unit_fine = directions(3 * n)
block = np.ones((3, 3, 3), dtype=bool)
axis_k, mean_k, zeta, low, high = [], [], [], [], []
for pore in [reference] + cells:
    fine = np.kron(pore, block).astype(bool)
    k = np.diag(permittivity(filled(fine), unit_fine))
    share = projected_fields(fine, unit_fine)[1]
    assert share_min < share < share_max
    axis_k.append(k)
    mean_k.append(k.mean())
    zeta.append(1.5 * (share - share_min))
    low.append(lower_bound(phi, k_pore, k_skel, share))
    high.append(upper_bound(phi, k_pore, k_skel, share))
    assert low[-1] - 1e-8 <= mean_k[-1] <= high[-1] + 1e-8
    assert hs_low < mean_k[-1] < hs_up
axis_k, mean_k, zeta = map(np.array, (axis_k, mean_k, zeta))
coarse = np.array([coarse_mean(filled(c)) for c in cells])
coarse_loose = np.array([coarse_mean(filled(c)) for c in loose_cells])
rec_mean, rec_std = mean_k[1:].mean(), mean_k[1:].std(ddof=1)
zeta_std = zeta[1:].std(ddof=1)
share_mid = share_min + 2 * zeta[1:].mean() / 3
slope = (upper_bound(phi, k_pore, k_skel, share_mid + 1e-4)
         - upper_bound(phi, k_pore, k_skel, share_mid - 1e-4)) / 3e-4
clusters = [largest_cluster(c) for c in cells]

# ---------- neglected effects, on the reference cell ----------
dry = coarse_mean(filled(reference))
one_percent = round(0.01 * n**3)
more = reference.copy().ravel()
more[rng.choice(np.flatnonzero(~more), one_percent, replace=False)] = True
more_shift = coarse_mean(filled(more.reshape(reference.shape))) - dry
skeleton_shift = coarse_mean(filled(reference, k_skel + 0.1)) - dry
k_water = 80.0
wet = filled(reference).ravel()
wet[rng.choice(np.flatnonzero(reference.ravel()), one_percent,
               replace=False)] = k_water
wet_shift = coarse_mean(wet.reshape(reference.shape)) - dry

# ---------- output ----------
print(f"voxel edge {voxel_nm} nm, cube edge {n * voxel_nm} nm, {n**3} voxels")
print(f"sphere radius {radius * voxel_nm:.2f} nm, correlation reach "
      f"{reach * voxel_nm} nm, {len(geo.shells)} shells")
print(f"permittivity: skeleton {k_skel}, pore {k_pore}")
print(f"pore voxels {pore_count}, porosity {phi:.5f}")
print(f"porosity squared {phi**2:.5f}")
for r in range(1, reach + 1):
    value = target[np.searchsorted(geo.shells, r * r)]
    print(f"target S at {r * voxel_nm:.1f} nm: {value:.5f}")
print(f"reference interface area per volume "
      f"{ref_faces / (n**3 * voxel_nm):.4f} 1/nm (voxel faces)")
print(f"configurations {config_bits:.0f} bits, shell counts at most "
      f"{shell_bits:.0f} bits")
print(f"small-cell sampling: largest probability error {sampling_error:.4f}")
print(f"solver minus real-space matrix: {solver_error:.1e}")
print(f"start temperature {start_temp:.1e}, factor 0.8 per level")
print(f"rms tolerance on S: tight {tight:.1e}, loose {loose:.1e}")
print(f"rms misfit reached: {min(rms):.2e} to {max(rms):.2e}")
print(f"trials per reconstruction: {min(trials)} to {max(trials)}")
print("cell: k_x k_y k_z | axis mean | zeta | lower and upper bound")
for i in range(runs + 1):
    name = "reference" if i == 0 else f"rebuilt {i}"
    print(f"{name}: {axis_k[i][0]:.4f} {axis_k[i][1]:.4f} {axis_k[i][2]:.4f}"
          f" | {mean_k[i]:.5f} | {zeta[i]:.4f} | {low[i]:.4f} {high[i]:.4f}")
print(f"Hashin-Shtrikman bounds: {hs_low:.4f} to {hs_up:.4f}")
print(f"rebuilt cells, mean of axis-mean k: {rec_mean:.5f}")
print(f"standard deviation of axis-mean k: {rec_std:.5f}")
print(f"standard deviation of single-axis k: "
      f"{axis_k[1:].std(ddof=1):.5f}")
print(f"relative error of a deviation from {runs} cells: "
      f"{1 / math.sqrt(2 * (runs - 1)):.2f}")
print(f"reference minus rebuilt mean: {mean_k[0] - rec_mean:+.5f}")
print(f"zeta of rebuilt cells: {zeta[1:].mean():.4f}, deviation "
      f"{zeta_std:.4f}")
print(f"slope of upper bound with zeta {slope:.4f}, times deviation "
      f"{abs(slope) * zeta_std:.5f}")
print(f"correlation of zeta and axis-mean k, rebuilt cells: "
      f"{np.corrcoef(zeta[1:], mean_k[1:])[0, 1]:.3f}")
print(f"largest pore cluster, share of pores: reference "
      f"{largest_cluster(reference):.3f}, rebuilt {min(clusters):.3f} to "
      f"{max(clusters):.3f}")
print(f"unsplit voxels, deviation of axis-mean k: tight "
      f"{coarse.std(ddof=1):.5f}, loose {coarse_loose.std(ddof=1):.5f}")
print(f"unsplit voxels, mean k: tight {coarse.mean():.5f}, loose "
      f"{coarse_loose.mean():.5f}")
print(f"mesh: split minus unsplit, rebuilt mean {rec_mean - coarse.mean():+.5f}")
print(f"k shift, {one_percent} more pore voxels (1 % of volume): "
      f"{more_shift:+.4f}")
print(f"k shift, skeleton permittivity +0.1: {skeleton_shift:+.4f}")
print(f"k shift, water (k {k_water:.0f}) in 1 % of volume, scattered unsplit voxels: {wet_shift:+.4f}")
print("no test failed")
```

Running it gives:

```
voxel edge 0.5 nm, cube edge 7.5 nm, 3375 voxels
sphere radius 1.15 nm, correlation reach 2.5 nm, 22 shells
permittivity: skeleton 2.9, pore 1.0
pore voxels 876, porosity 0.25956
porosity squared 0.06737
target S at 0.5 nm: 0.19012
target S at 1.0 nm: 0.13146
target S at 1.5 nm: 0.09225
target S at 2.0 nm: 0.06311
target S at 2.5 nm: 0.06329
reference interface area per volume 0.8332 1/nm (voxel faces)
configurations 2782 bits, shell counts at most 287 bits
small-cell sampling: largest probability error 0.0057
solver minus real-space matrix: 4.4e-16
start temperature 3.0e-06, factor 0.8 per level
rms tolerance on S: tight 3.0e-04, loose 3.0e-03
rms misfit reached: 2.68e-04 to 2.98e-04
trials per reconstruction: 62120 to 74615
cell: k_x k_y k_z | axis mean | zeta | lower and upper bound
reference: 2.2840 2.2926 2.2972 | 2.29128 | 0.2679 | 2.2768 2.2963
rebuilt 1: 2.2937 2.2879 2.2789 | 2.28684 | 0.3240 | 2.2704 2.2924
rebuilt 2: 2.2929 2.2833 2.2788 | 2.28498 | 0.3384 | 2.2687 2.2914
rebuilt 3: 2.2906 2.2647 2.2991 | 2.28478 | 0.3526 | 2.2671 2.2903
rebuilt 4: 2.2787 2.2982 2.2834 | 2.28676 | 0.3252 | 2.2702 2.2923
rebuilt 5: 2.2879 2.2758 2.2973 | 2.28703 | 0.3192 | 2.2709 2.2927
rebuilt 6: 2.2821 2.2709 2.3036 | 2.28553 | 0.3366 | 2.2689 2.2915
rebuilt 7: 2.2897 2.2781 2.2823 | 2.28338 | 0.3629 | 2.2660 2.2895
rebuilt 8: 2.2922 2.2827 2.2839 | 2.28628 | 0.3283 | 2.2699 2.2921
Hashin-Shtrikman bounds: 2.2082 to 2.3117
rebuilt cells, mean of axis-mean k: 2.28570
standard deviation of axis-mean k: 0.00127
standard deviation of single-axis k: 0.00935
relative error of a deviation from 8 cells: 0.27
reference minus rebuilt mean: +0.00558
zeta of rebuilt cells: 0.3359, deviation 0.0152
slope of upper bound with zeta -0.0728, times deviation 0.00110
correlation of zeta and axis-mean k, rebuilt cells: -0.975
largest pore cluster, share of pores: reference 1.000, rebuilt 0.933 to 0.999
unsplit voxels, deviation of axis-mean k: tight 0.00146, loose 0.00134
unsplit voxels, mean k: tight 2.28702, loose 2.28562
mesh: split minus unsplit, rebuilt mean -0.00132
k shift, 34 more pore voxels (1 % of volume): -0.0219
k shift, skeleton permittivity +0.1: +0.0650
k shift, water (k 80) in 1 % of volume, scattered unsplit voxels: +0.0654
no test failed
```
